# Speckle dose tails with 100 modes: gamma law and matched Gaussian: a numerical check

```python
"""
Result under test: X = dose / mean dose from M equal, independent speckle modes
is gamma distributed (shape M, mean 1, variance 1/M).  For M = 100,
P(X > 1.5) exceeds the tail of the Gaussian with equal mean and variance by
more than a factor of ten.
Symbols: M = mode count, r = dose threshold / mean dose, d = r - 1,
z = d sqrt(M) = threshold distance in standard deviations.
The example is one ArF laser pulse with rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln, logsumexp, log_ndtr, erf, j1
from scipy.stats import nbinom, poisson


def log_gamma_tail(modes, threshold):
    """Logarithm of the finite sum for P(X > threshold)."""
    k = np.arange(modes)
    a = modes * threshold
    return logsumexp(-a + k * np.log(a) - gammaln(k + 1))


def gamma_density(x, modes):
    return np.exp(modes * np.log(modes) + (modes - 1) * np.log(x)
                  - modes * x - gammaln(modes))


def log_gauss_tail(modes, threshold):
    return log_ndtr(-(threshold - 1) * np.sqrt(modes))


def transform_tail(weights, copies, threshold):
    """Tail of a weighted sum of unit exponentials by transform inversion.

    Each weight occurs 'copies' times; the contour passes the saddle point."""
    w = np.asarray(weights)
    slope = lambda c: copies * np.sum(w / (1 - c * w)) - threshold
    c = brentq(slope, 1e-9, (1 - 1e-6) / w.max())
    step = 0.1
    s = c + 1j * step * np.arange(4001)
    log_mgf = -copies * np.sum(np.log(1 - s[:, None] * w[None, :]), axis=1)
    values = np.real(np.exp(log_mgf - s * threshold) / s)
    return step * (values.sum() - 0.5 * values[0]) / np.pi


M, r = 100, 1.5
d = r - 1
z = d * np.sqrt(M)
p_gamma = np.exp(log_gamma_tail(M, r))
p_gauss = np.exp(log_gauss_tail(M, r))
ratio = p_gamma / p_gauss

# Moments and tail of the density by quadrature
moments = [quad(lambda x: x**n * gamma_density(x, M), 0.2, 3,
                points=[1.0], epsabs=1e-12)[0] for n in range(3)]
assert np.allclose(moments, [1, 1, 1 + 1 / M], atol=1e-9)
p_quad = quad(gamma_density, r, 3, args=(M,), epsabs=0, epsrel=1e-10)[0]
assert abs(p_quad / p_gamma - 1) < 1e-8
p_inversion = transform_tail([1 / M], M, r)
assert abs(p_inversion / p_gamma - 1) < 1e-8
gauss_quad = quad(lambda t: np.exp(-t * t / 2) / np.sqrt(2 * np.pi),
                  z, z + 10, epsabs=0, epsrel=1e-10)[0]
assert abs(gauss_quad / p_gauss - 1) < 1e-8

# Simulation of complex fields, drawn brighter by r and reweighted
rng = np.random.default_rng(12)
samples = []
for _ in range(10):
    re = rng.normal(scale=np.sqrt(r / 2), size=(10000, M))
    im = rng.normal(scale=np.sqrt(r / 2), size=(10000, M))
    total = np.sum(re**2 + im**2, axis=1)
    weight = np.exp(M * np.log(r) - (1 - 1 / r) * total)
    samples.append(weight * (total / M > r))
samples = np.concatenate(samples)
p_sim = samples.mean()
se_sim = samples.std(ddof=1) / np.sqrt(samples.size)
assert se_sim < 0.02 * p_gamma
assert abs(p_sim - p_gamma) < 5 * se_sim

# Elementary bounds that prove the tenfold claim
log_factorial = np.sum(np.log(np.arange(1, M)))
largest = np.exp(-M * r + (M - 1) * np.log(M * r) - log_factorial)
three_terms = 1 + (M - 1) / (M * r) + (M - 1) * (M - 2) / (M * r)**2
lower_gamma = largest * three_terms
upper_gauss = np.exp(-z * z / 2) / (z * np.sqrt(2 * np.pi))
assert lower_gamma < p_quad and upper_gauss > gauss_quad
assert lower_gamma / upper_gauss > 10 and p_quad / gauss_quad > 10

# Leading ratio and its 1/M error
gain = d * d / 2 - d + np.log(1 + d)
errors = []
for modes in (100, 400, 1600):
    log_ratio = log_gamma_tail(modes, r) - log_gauss_tail(modes, r)
    errors.append(abs(np.expm1(log_ratio - modes * gain)))
assert 3 < errors[0] / errors[1] < 5
assert 3.5 < errors[1] / errors[2] < 4.5
series = sum((-1)**(n + 1) * d**n / n for n in range(3, 60))
assert abs(series - gain) < 1e-12

# One ArF pulse: line width, coherence time and pulse length
wavelength, linewidth = 193.4e-9, 0.3e-12
dnu = const.c * linewidth / wavelength**2
tau_c = np.sqrt(2 * np.log(2) / np.pi) / dnu
line = lambda u: np.exp(-4 * np.log(2) * u * u)
tau_quad = quad(lambda u: line(u)**2, -6, 6)[0] / quad(line, -6, 6)[0]**2 / dnu
assert abs(tau_quad / tau_c - 1) < 1e-8
inverse_modes = lambda x: (erf(np.sqrt(np.pi) * x) / x
                           - (1 - np.exp(-np.pi * x * x)) / (np.pi * x * x))
length = brentq(lambda x: inverse_modes(x) - 1 / M, 10, 300)
pulse = length * tau_c

# Unequal temporal modes of that pulse
nodes, gl = np.polynomial.legendre.leggauss(500)
t = length * (nodes + 1) / 2
root = np.sqrt(gl / 2)
kernel = np.exp(-np.pi * (t[:, None] - t[None, :])**2 / 2)
time_modes = np.linalg.eigvalsh(root[:, None] * kernel * root[None, :])
assert abs(time_modes.sum() - 1) < 1e-10
assert abs(1 / np.sum(time_modes**2) - M) < 1e-4
p_unequal = transform_tail(time_modes[time_modes > 1e-13], 1, r)
assert p_unequal > p_gamma

# Averaging over a small square, scalar coherence of a filled pupil
NA, side = 1.35, 20e-9


def coherence(distance):
    v = np.maximum(2 * np.pi * NA * distance / wavelength, 1e-8)
    return 2 * j1(v) / v


g, h = np.polynomial.legendre.leggauss(8)
g, h = (g + 1) / 2, h / 2
gx, gy = [q.ravel() for q in np.meshgrid(g, g)]
hw = np.sqrt(np.outer(h, h).ravel())
dist = side * np.hypot(gx[:, None] - gx, gy[:, None] - gy)
space_modes = np.linalg.eigvalsh(hw[:, None] * coherence(dist) * hw)
variance_factor = np.sum(space_modes**2)
u, uw = np.polynomial.legendre.leggauss(24)
u, uw = (u + 1) / 2, uw / 2
lag = side * np.hypot(u[:, None], u[None, :])
tri = uw * (1 - u)
direct = 4 * np.sum(np.outer(tri, tri) * coherence(lag)**2)
assert abs(direct - variance_factor) < 1e-6
p_average = transform_tail(space_modes[space_modes > 1e-13] / M, M, r)
assert p_average < p_gamma

# Shot noise of photons absorbed in the same square, point dose taken as uniform
dose_total, pulses = 30.0, 40                    # mJ/cm2, count
dose_pulse = dose_total / pulses
photon = const.h * const.c / wavelength
alpha, thickness = 1.5, 0.1                      # 1/um, um
absorbed = 1 - np.exp(-alpha * thickness)
incident = dose_pulse * 10 * side**2 / photon    # 1 mJ/cm2 = 10 J/m2
mean_count = incident * absorbed
limit = int(np.floor(r * mean_count))
p_count = nbinom.sf(limit, M, M / (M + mean_count))
mixture = quad(lambda x: gamma_density(x, M) * poisson.sf(limit, mean_count * x),
               0.3, 3, points=[1.0, 1.3, 1.6], epsabs=0, epsrel=1e-8,
               limit=200)[0]
assert abs(mixture / p_count - 1) < 1e-6
assert p_count > p_gamma

# Full exposure and illuminated slit
log10_full = log_gamma_tail(M * pulses, r) / np.log(10)
assert log10_full < -100
slit_x, slit_y = 26.0, 5.0                       # mm
slit_um2 = slit_x * slit_y * 1e6

print(f"Modes M: {M}; threshold r: {r} times mean")
print(f"Standard deviation / mean: {1 / np.sqrt(M):.3f}; z: {z:.3f}")
print(f"ln(99!): {log_factorial:.5f}; 99 ln(150): {99 * np.log(150):.5f}")
print(f"Largest term p: {largest:.5e}")
print(f"First three terms of S: {three_terms:.5f}")
print(f"Full S: {p_gamma / largest:.5f}")
print(f"Gamma tail, finite sum: {p_gamma:.5e}")
print(f"Gamma tail, quadrature: {p_quad:.5e}")
print(f"Gamma tail, transform inversion: {p_inversion:.5e}")
print(f"Gamma tail, field simulation: {p_sim:.3e} +/- {se_sim:.1e}")
print(f"Matched Gaussian tail: {p_gauss:.5e}")
print(f"Ratio gamma / Gaussian: {ratio:.3f}")
print(f"Lower bound, gamma tail: {lower_gamma:.4e}")
print(f"Upper bound, Gaussian tail: {upper_gauss:.4e}")
print(f"Guaranteed ratio from bounds: {lower_gamma / upper_gauss:.3f}")
print(f"Gamma exponent: {M * (d - np.log(r)):.5f}")
print(f"Gaussian exponent: {M * d * d / 2:.5f}")
print(f"Exponent difference: {M * gain:.5f}")
print(f"Its cubic term: {M * d**3 / 3:.4f}; quartic: {-M * d**4 / 4:.4f}")
print(f"Leading estimate of ratio: {np.exp(M * gain):.3f}")
for modes, err in zip((100, 400, 1600), errors):
    print(f"Relative error of leading ratio, M={modes}: {err:.5f}")
for level in (1.1, 1.2, 1.3, 1.4, 1.5):
    a, b = np.exp(log_gamma_tail(M, level)), np.exp(log_gauss_tail(M, level))
    print(f"r={level}: gamma {a:.4e}, Gaussian {b:.4e}, ratio {a / b:.3f}")
print(f"Wavelength: {wavelength * 1e9:.1f} nm; line FWHM: {linewidth * 1e12:.1f} pm")
print(f"Line FWHM: {dnu / 1e9:.3f} GHz; coherence time: {tau_c * 1e9:.4f} ns")
print(f"Pulse / coherence time: {length:.3f}; pulse: {pulse * 1e9:.2f} ns")
print(f"Exposure: {dose_total:.1f} mJ/cm2 in {pulses} pulses")
print(f"Mean pulse dose: {dose_pulse:.3f} mJ/cm2")
print(f"Threshold pulse dose: {r * dose_pulse:.3f} mJ/cm2")
print(f"Slit: {slit_x:.0f} mm x {slit_y:.0f} mm = {slit_um2:.2e} um2")
print(f"Expected area above threshold, gamma: {slit_um2 * p_gamma:.1f} um2")
print(f"Expected area above threshold, Gaussian: {slit_um2 * p_gauss:.1f} um2")
print(f"Full exposure modes: {M * pulses}; contrast: {1 / np.sqrt(M * pulses):.5f}")
print(f"Full exposure log10 P(X > 1.5): {log10_full:.2f}")
print(f"Largest temporal mode weight: {time_modes.max():.5f}")
print(f"Unequal modes: tail {p_unequal:.4e}, change x{p_unequal / p_gamma:.3f}")
print(f"NA: {NA}; averaging square side: {side * 1e9:.0f} nm")
print(f"Variance factor from averaging: {variance_factor:.4f}")
print(f"Averaged dose: tail {p_average:.4e}, change x{p_average / p_gamma:.3f}")
print(f"Resist absorption: {alpha} /um; thickness: {thickness * 1000:.0f} nm")
print(f"Absorbed fraction: {absorbed:.4f}; incident photons: {incident:.1f}")
print(f"Mean absorbed photons in square: {mean_count:.1f}")
print(f"Shot noise / mean: {1 / np.sqrt(mean_count):.4f}")
print(f"Absorbed count, unaveraged point dose: tail {p_count:.4e}, change x{p_count / p_gamma:.3f}")
print("every check passed")
```

It prints:

```
Modes M: 100; threshold r: 1.5 times mean
Standard deviation / mean: 0.100; z: 5.000
ln(99!): 359.13421; 99 ln(150): 496.05289
Largest term p: 2.08381e-06
First three terms of S: 2.09120
Full S: 2.84313
Gamma tail, finite sum: 5.92454e-06
Gamma tail, quadrature: 5.92454e-06
Gamma tail, transform inversion: 5.92454e-06
Gamma tail, field simulation: 5.988e-06 +/- 4.5e-08
Matched Gaussian tail: 2.86652e-07
Ratio gamma / Gaussian: 20.668
Lower bound, gamma tail: 4.3577e-06
Upper bound, Gaussian tail: 2.9734e-07
Guaranteed ratio from bounds: 14.655
Gamma exponent: 9.45349
Gaussian exponent: 12.50000
Exponent difference: 3.04651
Its cubic term: 4.1667; quartic: -1.5625
Leading estimate of ratio: 21.042
Relative error of leading ratio, M=100: 0.01776
Relative error of leading ratio, M=400: 0.00498
Relative error of leading ratio, M=1600: 0.00129
r=1.1: gamma 1.5828e-01, Gaussian 1.5866e-01, ratio 0.998
r=1.2: gamma 2.7864e-02, Gaussian 2.2750e-02, ratio 1.225
r=1.3: gamma 2.7504e-03, Gaussian 1.3499e-03, ratio 2.037
r=1.4: gamma 1.6106e-04, Gaussian 3.1671e-05, ratio 5.085
r=1.5: gamma 5.9245e-06, Gaussian 2.8665e-07, ratio 20.668
Wavelength: 193.4 nm; line FWHM: 0.3 pm
Line FWHM: 2.405 GHz; coherence time: 0.2763 ns
Pulse / coherence time: 99.681; pulse: 27.54 ns
Exposure: 30.0 mJ/cm2 in 40 pulses
Mean pulse dose: 0.750 mJ/cm2
Threshold pulse dose: 1.125 mJ/cm2
Slit: 26 mm x 5 mm = 1.30e+08 um2
Expected area above threshold, gamma: 770.2 um2
Expected area above threshold, Gaussian: 37.3 um2
Full exposure modes: 4000; contrast: 0.01581
Full exposure log10 P(X > 1.5): -166.12
Largest temporal mode weight: 0.01419
Unequal modes: tail 8.6353e-06, change x1.458
NA: 1.35; averaging square side: 20 nm
Variance factor from averaging: 0.9387
Averaged dose: tail 3.3438e-06, change x0.564
Resist absorption: 1.5 /um; thickness: 100 nm
Absorbed fraction: 0.1393; incident photons: 2920.8
Mean absorbed photons in square: 406.8
Shot noise / mean: 0.0496
Absorbed count, unaveraged point dose: tail 3.4595e-05, change x5.839
every check passed
```
